**Order-$2n$ transmission zero from $n$ adjacent side sites**

For a uniform chain with hopping $t$, and side sites coupled by $v$ to $n$ adjacent chain sites, the transmission near the band centre is $T\simeq4(tE/v^2)^{2n}$, where $E$ is the energy from the centre. The program solves the full site equations with incoming, reflected and transmitted waves, and asserts agreement with the closed formula for $n=1$ to 5 at energies inside and outside the gap. It also asserts the exponent, the prefactor and the next correction, as well as the vanishing chain amplitudes at $E=0$ for $n=1$ to 4. Further assertions cover the gap edge, the thermal moments and the exponents 2 and 4 for two attached sites separated by one and two plain sites. With $t=2.5$ eV and $v=3.0$ eV, the output gives $T=1.96\times10^{-4}$ for $n=2$ at 0.3 eV and a conductance of 0.0376 nS at 300 K. It then sizes energy shifts, extra couplings, a metal-like contact and on-site repulsion for $n=2$. In the approximate treatment used, a repulsion of 4 eV, centred on half filling, makes the transmission at the band centre nonzero and raises the conductance to about 89 nS. This value is for an exactly treated unit of only four sites and is not converged with its size: including two plain chain sites on each side lowers it to about 43 nS. The large rise over the ideal value remains.

## Program and output

```python
"""
Result under test: n adjacent sites of a uniform chain each carry one side site.
  1/T = 1 + v^4 P_{n-1}(x)^2 / (E^2 (4 t^2 - E^2)),  x = (v^2/E - E)/t,
  P_{-1} = 0, P_0 = 1, P_m = x P_{m-1} - P_{m-2};  T -> 4 (t E / v^2)^(2n) as E -> 0.
Symbols: E energy from the band centre, t chain hopping (matrix element -t),
v side coupling (matrix element -v), T transmission, R reflection.
All energies are in eV. The independent road solves the full site equations,
side sites included, with incoming, reflected and transmitted waves.
"""
import numpy as np
import mpmath as mp
from scipy import constants as const
from scipy.integrate import quad

mp.mp.dps = 40


def hamiltonian(length, attached, t, v, side_energies=None):
    """Chain sites come first, then one side site per attached chain site."""
    size = length + len(attached)
    H = np.zeros((size, size))
    for j in range(length - 1):
        H[j, j + 1] = H[j + 1, j] = -t
    for i, j in enumerate(attached):
        H[j, length + i] = H[length + i, j] = -v
        if side_energies is not None:
            H[length + i, length + i] = side_energies[i]
    return H


def scatter(H, length, E, t, precise=False):
    """Solve for site amplitudes, reflected amplitude and transmitted amplitude."""
    N = len(H)
    phase = np.exp(1j * np.arccos(-E / (2 * t)))
    A = np.zeros((N + 2, N + 2), complex)
    b = np.zeros(N + 2, complex)
    A[:N, :N] = E * np.eye(N) - H
    A[0, N] += t
    b[0] = -t
    A[length - 1, N + 1] += t
    A[N, N] = E + t * phase
    A[N, 0] = t
    b[N] = -(E + t / phase)
    A[N + 1, N + 1] = E + t * phase
    A[N + 1, length - 1] = t
    if precise:
        # high precision keeps the relative accuracy of very small amplitudes
        sol = mp.lu_solve(mp.matrix(A.tolist()), mp.matrix(b.tolist()))
        sol = np.array([complex(sol[i]) for i in range(N + 2)])
    else:
        sol = np.linalg.solve(A, b)
    return sol[:N], sol[N], sol[N + 1]


def direct_T(n, E, t, v):
    H = hamiltonian(n, list(range(n)), t, v)
    return abs(scatter(H, n, E, t, True)[2]) ** 2


def closed_T(n, E, t, v):
    x = (v**2 / E - E) / t
    previous, current = 0.0, 1.0
    for _ in range(n - 1):
        previous, current = current, x * current - previous
    return 1 / (1 + v**4 * current**2 / (E**2 * (4 * t**2 - E**2)))


def leading_T(n, E, t, v):
    return 4 * (t * E / v**2) ** (2 * n)


def next_coefficient(n, t, v):
    if n == 1:
        return -1 / (4 * t**2) - 4 * t**2 / v**4
    return 2 * (n - 1) / v**2 + 2 * (n - 2) * t**2 / v**4 - 1 / (4 * t**2)


# Exact formula against the full site equations, inside and outside the gap
for t0, v0 in ((1.0, 0.4), (1.0, 1.7), (2.5, 3.0)):
    for n in range(1, 6):
        for fraction in (-0.83, -0.31, 0.07, 0.45, 0.91):
            E0 = fraction * 2 * t0
            H0 = hamiltonian(n, list(range(n)), t0, v0)
            _, r0, s0 = scatter(H0, n, E0, t0, True)
            assert abs(abs(r0) ** 2 + abs(s0) ** 2 - 1) < 1e-10
            assert np.isclose(abs(s0) ** 2, closed_T(n, E0, t0, v0),
                              rtol=1e-8, atol=0)

# Example parameters: rough values for carbon pi systems
t, v, E, temperature = 2.5, 3.0, 0.3, 300.0
kT = const.k * temperature / const.e
G0 = 2 * const.e**2 / const.h * 1e9      # conductance quantum in nS
small = 1e-3                             # eV, for limiting behaviour

# Exponent, prefactor and next correction from the full site equations
exponents = {}
for n in range(1, 6):
    T1, T2 = direct_T(n, small, t, v), direct_T(n, 2 * small, t, v)
    exponents[n] = np.log2(T2 / T1)
    assert abs(exponents[n] - 2 * n) < 1e-4
    ratio = T1 / leading_T(n, small, t, v)
    assert abs(ratio - 1) < 1e-5
    assert np.isclose((ratio - 1) / small**2, next_coefficient(n, t, v), rtol=1e-3)

# Wave function exactly at the band centre
for n in range(1, 5):
    a, r, s = scatter(hamiltonian(n, list(range(n)), t, v), n, 0.0, t)
    assert np.max(abs(a[:n])) < 1e-12 and abs(s) < 1e-12
    assert abs(r - 1) < 1e-12 and abs(abs(a[n]) - 2 * t / v) < 1e-12
    assert n == 1 or np.max(abs(a[n + 1:])) < 1e-12
    if n == 2:
        first_side = abs(a[n])

# Gap of the endless side-attached chain from its Bloch matrices
edge = np.sqrt(t**2 + v**2) - t
bloch = [np.linalg.eigvalsh([[-2 * t * np.cos(q), -v], [-v, 0]])
         for q in np.linspace(0, np.pi, 201)]
assert abs(np.min(np.abs(bloch)) - edge) < 1e-10

# Two attached sites separated by one or two plain sites
spaced_exponent = {}
for plain in (1, 2):
    length = plain + 2
    Hs = hamiltonian(length, [0, length - 1], t, v)
    Ta, Tb = [abs(scatter(Hs, length, e, t, True)[2]) ** 2
              for e in (small, 2 * small)]
    spaced_exponent[plain] = np.log2(Tb / Ta)
    if plain == 1:
        expected = 4 * t**6 * small**2 / (v**4 * (v**2 + 2 * t**2) ** 2)
    else:
        expected = leading_T(2, small, t, v)
    assert abs(Ta / expected - 1) < 1e-4
assert abs(spaced_exponent[1] - 2) < 1e-3 and abs(spaced_exponent[2] - 4) < 1e-3

# Thermal moments and thermally averaged conductance
grid = np.linspace(-30 * kT, 30 * kT, 401)
weight = 1 / (4 * kT * np.cosh(grid / (2 * kT)) ** 2)
step = grid[1] - grid[0]


def conductance(transmission):
    return G0 * step * sum(w * transmission(e) for w, e in zip(weight, grid))


def transmission_of(H, length):
    return lambda e: abs(scatter(H, length, e, t)[2]) ** 2


moments = {1: np.pi**2 / 3, 2: 7 * np.pi**4 / 15}
thermal = {}
for n in (1, 2):
    moment = quad(lambda u: u**(2 * n) / (4 * np.cosh(u / 2) ** 2), -60, 60,
                  points=[0], limit=200)[0]
    assert abs(moment / moments[n] - 1) < 1e-7
    full = conductance(transmission_of(hamiltonian(n, list(range(n)), t, v), n))
    law = G0 * leading_T(n, kT, t, v) * moments[n]
    # the neglected next power of kT contributes less than one per cent here
    assert abs(full / law - 1) < 0.01
    thermal[n] = (full, law)

# Effects left out of the ideal model, for two attached sites
shift, side_side, second, contact, repulsion = 0.1, 0.01, 0.1, 0.5, 4.0
cases = {"ideal model": transmission_of(hamiltonian(2, [0, 1], t, v), 2)}
cases["common side shift"] = transmission_of(
    hamiltonian(2, [0, 1], t, v, [shift, shift]), 2)
cases["opposite side shifts"] = transmission_of(
    hamiltonian(2, [0, 1], t, v, [shift, -shift]), 2)
assert cases["common side shift"](shift) < 1e-24
assert cases["opposite side shifts"](shift) < 1e-24
assert cases["opposite side shifts"](-shift) < 1e-24
H_side = hamiltonian(2, [0, 1], t, v)
H_side[2, 3] = H_side[3, 2] = -side_side
cases["side-side coupling"] = transmission_of(H_side, 2)
H_second = hamiltonian(4, [1, 2], t, v)
for i, j in ((0, 2), (1, 3), (4, 0), (4, 2), (5, 1), (5, 3)):
    H_second[i, j] = H_second[j, i] = -second
cases["second-neighbour coupling"] = transmission_of(H_second, 4)


def broad_contact(e):
    """Energy-independent metal-like contacts replace both chain leads."""
    M = e * np.eye(4) - hamiltonian(2, [0, 1], t, v).astype(complex)
    M[0, 0] += 0.5j * contact
    M[1, 1] += 0.5j * contact
    return contact**2 * abs(np.linalg.inv(M)[0, 1]) ** 2


cases["metal-like contact"] = broad_contact
contact_exponent = np.log2(broad_contact(0.02) / broad_contact(0.01))
assert abs(contact_exponent - 4) < 0.01
assert abs(broad_contact(0.01) / leading_T(2, 0.01, t, v)
           / (contact / (2 * t)) ** 2 - 1) < 0.01


def interacting_transmission(U):
    """Exact Green function of the isolated four-site unit, joined to the leads.

    The joining is exact for U = 0; for U > 0 it is an approximation that
    keeps only the elastic part of the transmission.
    """
    lower = np.array([[0.0, 1.0], [0.0, 0.0]])
    sign, one = np.diag([1.0, -1.0]), np.eye(2)
    annihilate = []
    for mode in range(8):
        op = np.eye(1)
        for place in range(8):
            factor = sign if place < mode else lower if place == mode else one
            op = np.kron(op, factor)
        annihilate.append(op)
    H1 = hamiltonian(2, [0, 1], t, v)
    many = np.zeros((256, 256))
    for spin in (0, 4):
        for i in range(4):
            for j in range(4):
                if H1[i, j] != 0:
                    many += H1[i, j] * annihilate[spin + i].T @ annihilate[spin + j]
    half = 0.5 * np.eye(256)
    for i in range(4):
        up = annihilate[i].T @ annihilate[i] - half
        down = annihilate[i + 4].T @ annihilate[i + 4] - half
        many += U * up @ down
    levels, states = np.linalg.eigh(many)
    assert levels[1] - levels[0] > 1e-3     # a single ground state
    ground = states[:, 0]
    number = sum(np.sum((op @ ground) ** 2) for op in annihilate)
    assert abs(number - 4) < 1e-9           # one electron per site
    gaps = levels - levels[0]
    add = np.array([states.T @ (annihilate[i].T @ ground) for i in (0, 1)])
    remove = np.array([states.T @ (annihilate[i] @ ground) for i in (0, 1)])

    def transmission(e):
        z = e + 1e-9j
        g = (add / (z - gaps)) @ add.T + (remove / (z + gaps)) @ remove.T
        k = np.arccos(-e / (2 * t))
        dressed = np.linalg.solve(np.eye(2) + t * np.exp(1j * k) * g, g)
        return (2 * t * np.sin(k)) ** 2 * abs(dressed[0, 1]) ** 2

    return transmission


free = interacting_transmission(0.0)
for energy in (0.1, 0.3, 1.1):
    assert np.isclose(free(energy), cases["ideal model"](energy), rtol=1e-5, atol=0)
cases["on-site repulsion"] = interacting_transmission(repulsion)

# Printed numbers
x = (v**2 / E - E) / t
print(f"chain hopping t = {t} eV, side coupling v = {v} eV")
print(f"example energy E = {E} eV, temperature = {temperature:.0f} K")
print(f"thermal energy kT = {kT:.5f} eV")
print(f"conductance quantum 2e^2/h = {G0:.1f} nS")
print(f"wave number at E: k = {np.arccos(-E / (2 * t)):.5f} rad per site")
print(f"effective site energy v^2/E = {v**2 / E:.3f} eV")
print(f"x at E = {x:.4f} (no unit)")
print(f"small ratio tE/v^2 = {t * E / v**2:.5f} (no unit)")
print(f"gap edge of attached segment = {edge:.4f} eV")
print(f"first side amplitude at E=0, n=2: {first_side:.4f} (no unit)")
print("n: T from site equations, T closed formula, T leading law (no unit)")
for n in range(1, 5):
    print(f"  {n}: {direct_T(n, E, t, v):.4e}, {closed_T(n, E, t, v):.4e}, "
          f"{leading_T(n, E, t, v):.4e}")
print("n: exponent between 0.001 and 0.002 eV (no unit), c_n (1/eV^2)")
for n in range(1, 5):
    print(f"  {n}: {exponents[n]:.5f}, {next_coefficient(n, t, v):.4f}")
for plain in (1, 2):
    print(f"exponent, two attached sites with {plain} plain between: "
          f"{spaced_exponent[plain]:.4f}")
for n in (1, 2):
    print(f"thermal moment I_{n} = {moments[n]:.4f} (no unit)")
    print(f"conductance at 300 K, n={n}: full {thermal[n][0]:.4e} nS, "
          f"law {thermal[n][1]:.4e} nS")
print("Sizes of neglected effects used for n=2:")
print(f"  side energy shift = {shift} eV, side-side coupling = {side_side} eV")
print(f"  second-neighbour coupling = {second} eV")
print(f"  contact width = {contact} eV, on-site repulsion = {repulsion} eV")
print(f"  exponent with metal-like contact = {contact_exponent:.4f}")
print("case: T at E=0, T at 0.3 eV (no unit), conductance at 300 K (nS)")
for name, transmission in cases.items():
    centre = transmission(0.0)
    centre_text = "below 1e-20" if centre < 1e-20 else f"{centre:.3e}"
    print(f"  {name}: {centre_text}, {transmission(E):.3e}, "
          f"{conductance(transmission):.3e}")
print("no test failed")
```

It prints:

```
chain hopping t = 2.5 eV, side coupling v = 3.0 eV
example energy E = 0.3 eV, temperature = 300 K
thermal energy kT = 0.02585 eV
conductance quantum 2e^2/h = 77480.9 nS
wave number at E: k = 1.63083 rad per site
effective site energy v^2/E = 30.000 eV
x at E = 11.8800 (no unit)
small ratio tE/v^2 = 0.08333 (no unit)
gap edge of attached segment = 1.4051 eV
first side amplitude at E=0, n=2: 1.6667 (no unit)
n: T from site equations, T closed formula, T leading law (no unit)
  1: 2.6932e-02, 2.6932e-02, 2.7778e-02
  2: 1.9607e-04, 1.9607e-04, 1.9290e-04
  3: 1.4094e-06, 1.4094e-06, 1.3396e-06
  4: 1.0130e-08, 1.0130e-08, 9.3027e-09
n: exponent between 0.001 and 0.002 eV (no unit), c_n (1/eV^2)
  1: 2.00000, -0.3486
  2: 4.00000, 0.1822
  3: 6.00000, 0.5588
  4: 8.00000, 0.9353
exponent, two attached sites with 1 plain between: 2.0000
exponent, two attached sites with 2 plain between: 4.0000
thermal moment I_1 = 3.2899 (no unit)
conductance at 300 K, n=1: full 5.2411e+01 nS, law 5.2580e+01 nS
thermal moment I_2 = 45.4576 (no unit)
conductance at 300 K, n=2: full 3.7608e-02 nS, law 3.7465e-02 nS
Sizes of neglected effects used for n=2:
  side energy shift = 0.1 eV, side-side coupling = 0.01 eV
  second-neighbour coupling = 0.1 eV
  contact width = 0.5 eV, on-site repulsion = 4.0 eV
  exponent with metal-like contact = 4.0003
case: T at E=0, T at 0.3 eV (no unit), conductance at 300 K (nS)
  ideal model: below 1e-20, 1.961e-04, 3.761e-02
  common side shift: 2.381e-06, 3.848e-05, 4.667e-01
  opposite side shifts: 2.374e-06, 1.544e-04, 1.405e-01
  side-side coupling: 3.104e-05, 3.880e-04, 2.739e+00
  second-neighbour coupling: 1.779e-06, 4.066e-05, 3.960e-01
  metal-like contact: below 1e-20, 2.037e-06, 3.794e-04
  on-site repulsion: 1.167e-03, 6.014e-04, 8.918e+01
no test failed
```
